# Acoustic and optical frozen magnons in an hcp ferromagnet

Dear Clara,

The two magnon branches of a ferromagnet with the hcp structure of your cobalt films follow from the energies of static spin spirals. The one extra condition, compared with one atom per cell, is that the phase between the two sublattices must make the spiral energy stationary. I derive this with two moments per cell and solve the smallest hcp model in closed form. The parameters are assumed, so the numbers belong to the model and not to cobalt.

## Premises and conventions

Every atom carries a moment of fixed length $M$ and direction $\mathbf e_i$, a unit vector. The electrons follow the moments adiabatically, so the energy depends on the instantaneous directions alone. Spin-orbit coupling, dipolar fields, applied fields and damping are left out. With $g=2$ the spin per atom, in units of $\hbar$, is

$$S=\frac{M}{2\mu_B},$$

and it points opposite to the moment. The exchange energy is

$$H=-\sum_{i\neq j}J_{ij}\,\mathbf e_i\cdot\mathbf e_j ,\qquad J_{ij}=J_{ji},$$

where each pair appears twice in the sum. The effective field on moment $i$ is therefore

$$\mathbf B_i=-\frac1M\frac{\partial H}{\partial\mathbf e_i}=\frac2M\sum_jJ_{ij}\mathbf e_j .$$

The torque $M\mathbf e_i\times\mathbf B_i$ changes the angular momentum $-\hbar S\,\mathbf e_i$, which gives

$$\hbar\,\dot{\mathbf e}_i=-\frac{4\mu_B}{M}\sum_jJ_{ij}\,\mathbf e_i\times\mathbf e_j. \tag{1}$$

One factor 2 in $4\mu_B/M$ comes from $g$, the other from the double counting of pairs. If you count each pair once in $H$ and keep the same energy, your exchange constants are twice mine.

## The general statement for one atom per cell

Let all moments lie on cones of half-angle $\theta$ about the $z$ axis, with azimuth $\mathbf q\cdot\mathbf r_i$. Two of them have the scalar product

$$\mathbf e_i\cdot\mathbf e_j=\cos^2\theta+\sin^2\theta\,\cos[\mathbf q\cdot(\mathbf r_j-\mathbf r_i)].$$

With $J(\mathbf q)=\sum_jJ_{0j}e^{i\mathbf q\cdot(\mathbf r_j-\mathbf r_0)}$ the energy per atom is

$$E(\mathbf q,\theta)=-J(0)\cos^2\theta-J(\mathbf q)\sin^2\theta .$$

At $\mathbf q=0$ the moments are parallel and the energy does not depend on $\theta$. The difference is

$$E(\mathbf q,\theta)-E(0,\theta)=\sin^2\theta\,[J(0)-J(\mathbf q)].$$

For the motion, write $e_i^+=e_i^x+ie_i^y$. Since every $e_i^z$ equals $\cos\theta$, equation (1) becomes

$$\hbar\,\dot e_i^+=i\,\frac{4\mu_B}{M}\cos\theta\sum_jJ_{ij}\,(e_i^+-e_j^+). \tag{2}$$

The spiral thus turns rigidly, $e_i^+\propto e^{i\omega t}$, at a frequency that contains the factor $\cos\theta$. For $\theta\to0$ the result is

$$\hbar\omega(\mathbf q)=\frac{4\mu_B}{M}\lim_{\theta\to0}\frac{E(\mathbf q,\theta)-E(0,\theta)}{\sin^2\theta}=\frac{4\mu_B}{M}[J(0)-J(\mathbf q)]. \tag{3}$$

This is the frozen-magnon dispersion: a static energy difference on the right gives a precession frequency on the left.

## Why a first-principles energy may be inserted

An energy computed from first principles need not be a sum of scalar products. Assume that it is a smooth function of the directions, unchanged by a common rotation of all moments and by their common reversal, and let $\mathbf u_i$ be the small transverse part of $\mathbf e_i$. Rotation about $z$ forbids terms linear in $\mathbf u_i$. It leaves two kinds of quadratic terms, $\mathbf u_i\cdot\mathbf u_j$ and $\hat{\mathbf z}\cdot(\mathbf u_i\times\mathbf u_j)$.

Reversal followed by a half turn about $x$ restores the moments to the $+z$ side and changes the sign of $u_i^x$ alone. The second kind changes sign and must be absent. A uniform tilt gives another ferromagnetic state, on which no torque acts, so the coefficients combine into differences:

$$H=H_{\rm F}+\frac12\sum_{i\neq j}J_{ij}\,|\mathbf u_i-\mathbf u_j|^2+\dots$$

The scalar-product energy has the same quadratic part, because $\mathbf e_i\cdot\mathbf e_j=1-|\mathbf e_i-\mathbf e_j|^2/2$. The linearised motion depends on this part alone. Equation (3) therefore holds for the computed energy, with the $J_{ij}$ defined by its expansion about the ferromagnetic state.

## Two sublattices and their phase

Now let the cell hold atoms A and B with equal moments, equivalent as in hcp. The azimuth is $\mathbf q\cdot\mathbf r$ on A and $\mathbf q\cdot\mathbf r+\varphi$ on B, where $\mathbf r$ is the true atomic position. Define

$$J_{AA}(\mathbf q)=\sum_{j\in A}J_{0j}e^{i\mathbf q\cdot(\mathbf r_j-\mathbf r_0)},\qquad J_{AB}(\mathbf q)=\sum_{j\in B}J_{0j}e^{i\mathbf q\cdot(\mathbf r_j-\mathbf r_0)}=|J_{AB}|e^{i\beta},$$

with atom 0 on A, and $J_0=J_{AA}(0)+J_{AB}(0)$. The sum $J_{AA}$ is real and equals $J_{BB}$, while $J_{BA}=J_{AB}^*$. The energy per cell above the ferromagnetic state is

$$\Delta E=2\sin^2\theta\,\big[J_0-J_{AA}(\mathbf q)-|J_{AB}(\mathbf q)|\cos(\varphi+\beta)\big]. \tag{4}$$

The $z$ component of equation (1) gives

$$\hbar\,\dot e_A^z=-\hbar\,\dot e_B^z=-\frac{4\mu_B}{M}\sin^2\theta\,|J_{AB}|\sin(\varphi+\beta).$$

Unless $\sin(\varphi+\beta)$ or $J_{AB}$ vanishes, one cone opens while the other closes, and the spiral is not a normal mode. The same sine is the slope of $\Delta E$ with respect to $\varphi$, apart from a factor. Steady precession and stationary energy are thus the same condition. It has two solutions, $\varphi=-\beta$ and $\varphi=\pi-\beta$, and the small-angle frequencies are

$$\hbar\omega_\mp(\mathbf q)=\frac{4\mu_B}{M}\big[J_0-J_{AA}(\mathbf q)\mp|J_{AB}(\mathbf q)|\big]. \tag{5}$$

The upper sign is the acoustic branch, the energy minimum over $\varphi$. The lower sign is the optical branch, the energy maximum. Comparison with (4) gives

$$\hbar\omega_\mp=\frac{4\mu_B}{2M}\,\frac{\Delta E_\mp}{\sin^2\theta},$$

which is (3) with the energy and the moment both taken per cell. If you insert the energy per cell and the moment per atom, the result is twice too large.

## The smallest hcp model

Take one exchange constant $J_\parallel$ for the six neighbours in the close-packed plane and one, $J_\perp$, for the six neighbours in the adjacent planes, three above and three below. Let $\mathbf q$ point along the $c$ axis. All moments in one plane are then parallel, so $J_\parallel$ drops out. The planes are $c/2$ apart, and

$$J_{AA}(q)=6J_\parallel,\qquad J_{AB}(q)=\Lambda\cos\frac{qc}{2},\qquad \Lambda=6J_\perp .$$

The zone ends at $q=\pi/c$. For $0\le q<\pi/c$ the cosine is positive, so $\varphi=0$ is the acoustic spiral and $\varphi=\pi$ the optical one. Equation (5) becomes

$$\hbar\omega_{\rm ac}=\frac{8\mu_B\Lambda}{M}\sin^2\frac{qc}{4},\qquad \hbar\omega_{\rm op}=\frac{8\mu_B\Lambda}{M}\cos^2\frac{qc}{4}. \tag{6}$$

At $q=0$ the acoustic mode is a common tilt and costs nothing. In the optical mode the transverse parts of A and B are opposite, and the frequency has its largest value on this axis.

For numbers I assume $M$ = 1.6 $\mu_B$, $J_\perp$ = 15 meV, $J_\parallel$ = 12 meV and $c$ = 0.4 nm. The summed interplane coupling is then $\Lambda$ = 90.0 meV, and (6) gives:

| $qc$ | acoustic (meV) | optical (meV) |
|---|---|---|
| 0 | 0 | 450 |
| $\pi/2$ | 65.9 | 384 |
| $\pi$ | 225 | 225 |

A ring of eight planes, that is four cells, holds all three wavevectors of the table. The eigenvalues of its real-space precession matrix are the tabulated energies.

At small $q$ the acoustic branch is quadratic:

$$\hbar\omega_{\rm ac}\to Dq^2,\qquad D=\frac{\mu_B\Lambda c^2}{2M},$$

which amounts to $D$ = 4.50 meV nm² in the model.

## Comparison with the general statement

Along $c$ the planes form a chain with spacing $c/2$ in which every plane has the same surroundings. Such a chain can be described with one moment per period and

$$J(q)=6J_\parallel+\Lambda\cos\frac{qc}{2},\qquad |q|\le\frac{2\pi}{c}.$$

Equation (3) then gives a single branch,

$$\hbar\omega(q)=\frac{4\mu_B\Lambda}{M}\Big(1-\cos\frac{qc}{2}\Big).$$

For $|q|\le\pi/c$ this is the acoustic branch of (6). Replacing $q$ by $q+2\pi/c$ changes the sign of the cosine and gives the optical branch. The two branches are thus one general dispersion folded into the smaller zone, and they meet at $q=\pi/c$ because $J_{AB}$ vanishes there.

## Energy divided by the reduction of spin

The general statement can also be read as a count of spin. Tilting both moments of the cell lowers the spin along the axis, in units of $\hbar$, by

$$n=2S(1-\cos\theta)=\frac{M}{\mu_B}(1-\cos\theta).$$

Write $\hbar\omega_0$ for the small-angle energy from (5). The spiral energy per cell is $\Delta E=(M/2\mu_B)\,\hbar\omega_0\sin^2\theta$, and division by $n$ gives

$$\frac{\Delta E}{n}=\hbar\omega_0\,\frac{1+\cos\theta}{2}.$$

The derivative at fixed $\mathbf q$ and $\varphi$ is

$$\frac{\partial\Delta E}{\partial n}=\hbar\omega_0\cos\theta ,$$

which is the precession frequency at finite angle according to (2). Both expressions tend to $\hbar\omega_0$ as $\theta\to0$. In this limit the magnon energy is the spiral energy per unit of spin removed.

Take the acoustic spiral at $qc=\pi/2$ with a cone angle of 0.3 rad:

- The spiral energy is 4.60 meV per cell.
- The spin reduction is 0.0715 per cell.
- Their quotient is 64.4 meV.
- The precession energy at this angle is 63.0 meV.
- Division by $\sin^2\theta$ as in (3) gives the small-angle value, 65.9 meV.

In the scalar-product model the quotient with $\sin^2\theta$ does not depend on the angle. If your computed energies give a quotient that changes with $\theta$, the energy contains terms beyond the scalar products, and the limit $\theta\to0$ has to be taken.

## Leaving the c axis

On the $c$ axis the correct phases are 0 and $\pi$ by symmetry. In the basal plane they have to be found. Let $a$ be the in-plane lattice constant and let the neighbours of an A atom in the adjacent planes have the in-plane offsets

$$\boldsymbol\delta_1=\frac{a}{\sqrt3}(0,1),\qquad \boldsymbol\delta_{2,3}=\frac{a}{\sqrt3}\Big(\pm\frac{\sqrt3}{2},-\frac12\Big).$$

With $f=\sum_ke^{i\mathbf q\cdot\boldsymbol\delta_k}$ the interplane sum is

$$J_{AB}(\mathbf q)=2J_\perp f\cos\frac{q_zc}{2}.$$

The differences $\boldsymbol\delta_k-\boldsymbol\delta_l$ with $k\ne l$ are the six in-plane neighbour vectors, so $J_{AA}=J_\parallel(|f|^2-3)$. Equation (5) then covers the whole zone:

$$\hbar\omega_\mp=\frac{4\mu_B}{M}\Big[J_\parallel(9-|f|^2)+2J_\perp\Big(3\mp|f|\,\Big|\cos\frac{q_zc}{2}\Big|\Big)\Big]. \tag{7}$$

Consider the zone-boundary point M, $\mathbf q=(0,2\pi/\sqrt3a,0)$. The three phases are $2\pi/3$, $-\pi/3$ and $-\pi/3$, which add up to $f=e^{-i\pi/3}$. The acoustic spiral therefore has $\varphi=\pi/3$. The branches are

$$\hbar\omega_{\rm ac}=\frac{4\mu_B}{M}(8J_\parallel+4J_\perp),\qquad \hbar\omega_{\rm op}=\frac{4\mu_B}{M}(8J_\parallel+8J_\perp),$$

or 390.0 meV and 540.0 meV.

Suppose the spiral is computed with $\varphi=0$ instead. Since $\cos(\pi/3)=1/2$, its energy inserted in (3) gives $(4\mu_B/M)(8J_\parallel+5J_\perp)$, or 427.5 meV. This is neither branch. It is the mean of the two with weights $\cos^2(\pi/6)=3/4$ for the acoustic and $\sin^2(\pi/6)=1/4$ for the optical mode.

At the zone corner K, $\mathbf q=(4\pi/3a,0,0)$, the phases give $f=1+2\cos(2\pi/3)=0$. Both branches of the model then lie at 495 meV, and the energy does not depend on $\varphi$.

The value of $\varphi$ depends on where the phase is counted. If the azimuth is $\mathbf q\cdot\mathbf R$ with the cell vector $\mathbf R$, and B sits at $\boldsymbol\tau$ from A, the relative phase of the same spiral is $\varphi+\mathbf q\cdot\boldsymbol\tau$. The stationary energies are unchanged.

## What to extract from two measured branches

If you have both energies at several $q$ along $c$, form their sum and difference. For the model of (6),

$$\hbar\omega_{\rm op}+\hbar\omega_{\rm ac}=\frac{8\mu_B\Lambda}{M},\qquad \hbar\omega_{\rm op}-\hbar\omega_{\rm ac}=\frac{8\mu_B\Lambda}{M}\Big|\cos\frac{qc}{2}\Big|.$$

The sum does not depend on $q$. Now add a coupling to the second-nearest planes, with total strength $\Lambda_2$ per atom. These planes belong to the same sublattice, so $J_{AA}$ gains $\Lambda_2\cos qc$ and $J_0$ gains $\Lambda_2$. The difference keeps its form, while the sum becomes

$$\hbar\omega_{\rm op}+\hbar\omega_{\rm ac}=\frac{8\mu_B}{M}\big[\Lambda+\Lambda_2(1-\cos qc)\big].$$

With couplings up to the second-nearest planes, the difference of the branches therefore measures $\Lambda/M$, and the variation of their sum with $q$ measures $\Lambda_2/M$.

Yours,
Henrik